# Fixed-dose diffusion with a power-law diffusivity: solution key

**Question (20 points).** A dopant dose $Q$ per unit area is placed at time $t=0$ at the surface $x=0$ of a half-space $x\ge 0$. The surface is sealed. The diffusivity is $D=KC^m$, with constants $K>0$ and $m>0$.

- (a) Reduce the diffusion problem to a first-order equation in one similarity variable.
- (b) Find the concentration profile and show that it ends at a sharp front.
- (c) Express the front depth and the surface concentration through $K$, $Q$, $m$ and $t$.
- (d) Evaluate both for a model of phosphorus in germanium in the extrinsic limit, with $m=2$.

## Premises and conventions

1. The concentration $C(x,t)\ge 0$ is continuous for $t>0$. The flux, counted positive into the solid, is
$$J=-KC^m\frac{\partial C}{\partial x}=-\frac{K}{m+1}\frac{\partial C^{m+1}}{\partial x}.$$
The second form defines $J$ also at points where $C=0$, and $J$ is continuous.
2. No dopant crosses the surface, so $J(0,t)=0$. Conservation between the surface and any depth $x$ then reads
$$\frac{d}{dt}\int_0^x C(x',t)\,dx'=-J(x,t). \tag{1}$$
3. The dose is one-sided and fixed: $\int_0^\infty C\,dx=Q>0$ for all $t>0$. As $t\to0$ it is concentrated at $x=0$.
4. The solution sought is self-similar: $C=t^{-a}f(\xi)$ with $\xi=x\,t^{-b}$ and constant exponents $a$ and $b$.

Equation (1) contains no derivative of the flux, so it can be applied across a front where $C$ has a kink or a vertical tangent.

## (a) Reduction to one variable (5 points)

**Dose condition.** Substituting $x=\xi t^{b}$ gives
$$Q=\int_0^\infty C\,dx=t^{\,b-a}\int_0^\infty f\,d\xi .$$
The left side is constant and nonzero, so $a=b$.

**Conservation.** With $a=b$, the amount between the surface and $x$ is
$$\int_0^x C\,dx'=F(\xi),\qquad F(\xi)=\int_0^\xi f(\eta)\,d\eta .$$
At fixed $x$, $\partial\xi/\partial t=-b\,\xi/t$, and $F'=f$. The left side of (1) is therefore $-b\,\xi f/t$.

In the flux, $C^{m+1}$ contributes $t^{-b(m+1)}$ and the derivative $\partial/\partial x$ contributes $t^{-b}$. Equation (1) becomes
$$-\frac{b\,\xi f}{t}=\frac{K}{m+1}\,t^{-b(m+2)}\,\frac{d f^{m+1}}{d\xi}. \tag{2}$$

**Exponent.** If $b$ were zero, (2) would make $f$ constant, and the dose would be zero or infinite. Hence $b\ne0$. Since $Q>0$, there is a $\xi>0$ with $f(\xi)>0$. At this $\xi$ the left side of (2) is nonzero and varies as $t^{-1}$, so the right side must do the same:
$$a=b=\frac{1}{m+2}.$$

The time factors cancel, which leaves
$$\frac{K}{m+1}\frac{d f^{m+1}}{d\xi}=-\frac{\xi f}{m+2}. \tag{3}$$

## (b) Profile and front (5 points)

**Where $f>0$.** There $f$ is differentiable because $f^{m+1}$ is. Dividing (3) by $f$ gives $Kf^{m-1}f'=-\xi/(m+2)$, or
$$\frac{d f^m}{d\xi}=-\frac{m\,\xi}{(m+2)K}. \tag{4}$$

**One interval of positive concentration.** By (4), $f$ decreases on every interval where it is positive. Such an interval cannot begin at a point where $f=0$, because a continuous $f$ would have to rise from zero there. The concentration is therefore positive on a single interval that includes $\xi=0$.

**Integration.** With $A=f(0)^m>0$, integrating (4) from $0$ gives
$$f^m=A-\frac{m\,\xi^2}{2(m+2)K}.$$
The right side reaches zero at
$$\xi_f=\sqrt{\frac{2(m+2)KA}{m}}, \tag{5}$$
and $f=0$ for $\xi\ge\xi_f$. In the original variables,
$$\boxed{C=t^{-1/(m+2)}\left[A-\frac{m\,x^2}{2(m+2)K\,t^{2/(m+2)}}\right]^{1/m}\quad\text{for }x<x_f,\qquad C=0\quad\text{for }x\ge x_f,} \tag{6}$$
with $x_f=\xi_f\,t^{1/(m+2)}$.

**Check at the front.** Equation (3), written back in $x$ and $t$, gives the flux
$$J=\frac{x\,C}{(m+2)\,t}. \tag{7}$$
It tends to zero as $x\to x_f$ from inside and is zero outside. The flux is thus continuous, and (1) holds for every depth $x$, on both sides of the front.

## (c) Front depth and surface concentration (5 points)

**Dose integral.** By (5), $f=A^{1/m}(1-\xi^2/\xi_f^2)^{1/m}$ inside the front. With $u=\xi/\xi_f$,
$$Q=A^{1/m}\,\xi_f\,I_m,\qquad I_m=\int_0^1(1-u^2)^{1/m}du .$$
The substitution $s=u^2$ turns $I_m$ into a beta function:
$$I_m=\frac12\int_0^1 s^{-1/2}(1-s)^{1/m}ds=\frac{\sqrt{\pi}\;\Gamma\!\left(1+\frac1m\right)}{2\,\Gamma\!\left(\frac32+\frac1m\right)}. \tag{8}$$

**Elimination of $A$.** Equation (5) gives $A=m\,\xi_f^2/[2(m+2)K]$. Inserting this into $Q^m=A\,\xi_f^m I_m^m$ yields
$$Q^m=\frac{m\,I_m^m}{2(m+2)K}\,\xi_f^{\,m+2}.$$
Solving for $\xi_f$ and multiplying by $t^{1/(m+2)}$,
$$\boxed{x_f=\left[\frac{2(m+2)}{m\,I_m^{\,m}}\right]^{1/(m+2)}\left(KQ^m t\right)^{1/(m+2)}.} \tag{9}$$
The first factor depends on $m$ alone, so the front depth scales as $(KQ^mt)^{1/(m+2)}$.

**Surface concentration.** At $x=0$, $C_0=A^{1/m}t^{-1/(m+2)}$. The dose integral then reads $Q=C_0x_fI_m$, so
$$C_0=\frac{Q}{I_m\,x_f},\qquad C=C_0\left(1-\frac{x^2}{x_f^2}\right)^{1/m}\quad(x<x_f). \tag{10}$$

**Initial condition.** For any continuous function $\varphi(x)$,
$$\left|\int_0^\infty C\varphi\,dx-Q\varphi(0)\right|\le Q\max_{0\le x\le x_f}|\varphi(x)-\varphi(0)| .$$
By (9), $x_f\to0$ as $t\to0$, so the bound tends to zero. The dose starts concentrated at the surface, as premise 3 demands.

## (d) Phosphorus in germanium, extrinsic limit (5 points)

**Model.** Phosphorus is taken as a fully ionised, singly charged donor at constant temperature. Its diffusivity without the field contribution is taken as $D_P=D_i(n/n_i)^2$, where $n$ is the electron concentration, $n_i$ the intrinsic concentration and $D_i$ the diffusivity at $n=n_i$. The extrinsic limit sets $n=C$ throughout the profile.

**Field contribution.** For nondegenerate electrons in equilibrium, the potential $\psi$ obeys $n=n_i\exp(q\psi/k_BT)$, where $q$ is the elementary charge. The field is $E=-\partial\psi/\partial x=-(k_BT/q)\,\partial\ln n/\partial x$. With the Einstein relation, the donor mobility is $qD_P/k_BT$, and
$$J=-D_P\frac{\partial C}{\partial x}-D_P\,C\,\frac{\partial\ln n}{\partial x}=-\frac{2D_i}{n_i^2}\,C^2\,\frac{\partial C}{\partial x}.$$
The last step uses $n=C$. Hence $m=2$ and $K=2D_i/n_i^2$.

**Formulas for $m=2$.** Equation (8) gives $I_2=\pi/4$, and (9) and (10) become
$$x_f=\left(\frac{64\,KQ^2t}{\pi^2}\right)^{1/4},\qquad C_0=\frac{4Q}{\pi x_f},\qquad C=C_0\sqrt{1-\frac{x^2}{x_f^2}} .$$

**Data.** The dose is $Q=$ 5 × 10¹⁴ cm$^{-2}$ and the anneal lasts 60 s. The assumed model parameters are $D_i=$ 10⁻¹⁵ cm$^2$/s and $n_i=$ 10¹⁸ cm$^{-3}$. They give $K=$ 2.00 × 10⁻⁵¹ cm$^8$/s.

**Result.** The front depth is $x_f=$ **210 nm**, and the surface concentration is $C_0=$ **3.03 × 10¹⁹ cm$^{-3}$**. The profile takes these values:

| Position | Depth (nm) | $C$ (cm$^{-3}$) |
|---|---|---|
| $x=0$ | 0 | 3.03 × 10¹⁹ |
| $x=x_f/2$ | 105 | 2.63 × 10¹⁹ |
| $x=3x_f/4$ | 158 | 2.01 × 10¹⁹ |
| $x=x_f$ | 210 | 0 |

**Check of the extrinsic premise.** Charge neutrality with holes included, $n-n_i^2/n=C$, gives
$$\frac{n}{C}=\frac12\left(1+\sqrt{1+\frac{4n_i^2}{C^2}}\right).$$
At the surface this ratio is 1.0011, against the value 1 used in the model. The computed concentration falls below $n_i$ in the last 0.114 nm before the front. In that layer $n=C$ is a premise of the limiting model and does not follow from neutrality.

The numerical results belong to the model with the assumed $D_i$ and $n_i$. At fixed $K$, (9) with $m=2$ gives $x_f\propto Q^{1/2}t^{1/4}$: a fourfold dose doubles the front depth, while doubling the depth at fixed dose takes 16 times the anneal time.